\section*{Margin comments on the magnon thermal Hall conductivity: limits and scaling}

\paragraph{The result and its conventions.}
For free bosonic magnons with heat current $j_x=-\kappa_{xy}\,\partial_yT$,
\begin{equation}
\kappa_{xy}=-\frac{k_B^2T}{\hbar V}\sum_{n\mathbf k}\Big[c_2(\rho_{n\mathbf k})-\frac{\pi^2}{3}\Big]\Omega_{n\mathbf k},\qquad \rho=\frac{1}{e^{x}-1},\quad x=\frac{\varepsilon}{k_BT},
\end{equation}
\begin{equation}
c_2(\rho)=(1+\rho)\ln^2\frac{1+\rho}{\rho}-\ln^2\rho-2\,\mathrm{Li}_2(-\rho)=\int_x^\infty\frac{s^2e^s}{(e^s-1)^2}\,ds .
\end{equation}
With pair terms, a paraunitary $T_{\mathbf k}$ ($T^\dagger\sigma_3T=\sigma_3$) gives $\Omega_n=-2\,\mathrm{Im}[\sigma_3\,\partial_xT^\dagger\sigma_3\,\partial_yT]_{nn}$. Without them this becomes $-2\,\mathrm{Im}\langle\partial_xu_n|\partial_yu_n\rangle$.

\paragraph{Where the sign and the weight come from.}
In a confining potential $U(y)$ a packet drifts with $\dot x=\hbar^{-1}(\partial_{k_x}\varepsilon+\Omega\,\partial_yU)$. The upper edge then carries the energy current $I(T)=(\hbar A)^{-1}\sum\Omega\int_\varepsilon^\infty E\,\rho(E/k_BT)\,dE$, with $A$ the area, and the lower edge carries the opposite one. Edges at different temperatures leave a net current density $(dI/dT)\,\partial_yT$. Since $\partial_T\rho=-(E/T)\,\partial_E\rho$, the integral becomes $k_B^2T\,c_2$, and the minus sign follows from the convention for $j_x$.

\paragraph{A model for the setting.}
With formal charges Bi$^{3+}$, Y$^{3+}$ and O$^{2-}$, BiMnO$_3$ has Mn$^{3+}$ with four $d$ electrons and YTiO$_3$ has Ti$^{3+}$ with one. Parallel spins are assumed, so $S=2$ (model A) and $S=1/2$ (model B). Each model is an assumed ferromagnetic bilayer of two adjacent (111) metal planes of a cubic perovskite, which project onto a honeycomb lattice with neighbour distance $\ell$. The spins point along the normal $z$. The energy is $-J\mathbf S_i\cdot\mathbf S_j$ per nearest bond plus $D\nu_{ij}\,\hat z\cdot(\mathbf S_i\times\mathbf S_j)$ per second-neighbour bond, and a field along the spins adds the gap $\Delta$. For bonds along $(-\sqrt3,0)\ell$ and $(\sqrt3/2,\pm3/2)\ell$, $\nu=+1$ on the sublattice whose neighbours lie at $(0,1)\ell$ and $(\pm\sqrt3/2,-1/2)\ell$, and $\nu=-1$ on the other.

Let $d=D/J>0$, $t=k_BT/JS$, $e_0=3+\Delta/JS$, $p=\sqrt3k_x\ell/2$ and $r=3k_y\ell/2$. To quadratic order in the Holstein--Primakoff bosons, $\varepsilon_\pm=JS(e_0\pm g)$ with
\begin{equation}
g^2=1+4\cos^2p+4\cos p\cos r+16d^2\sin^2p\,(\cos r-\cos p)^2 .
\end{equation}
The two-band curvature is $\Omega_-=-\Omega_+=\sqrt3\,\ell^2d\,w/g^3$, where
\begin{equation}
w=3\sin^2p\sin^2r+(1+\cos p\cos r-2\cos^2p)^2+2\sin^2p\,(\cos r-\cos p)^2 .
\end{equation}

\paragraph{Dimensional analysis.}
The combination $d^2k\,\Omega$ has no dimension, so $\ell$ cancels from the sheet conductivity $K=\kappa_{xy}d_z$, where $d_z$ is the thickness. With $\langle\cdot\rangle$ the average over $0<p,r<\pi$,
\begin{equation}
K=-\frac{k_BJS}{\hbar}\,\Phi,\qquad
\Phi=\frac{2dt}{3}\Big\langle\frac{w}{g^3}\Big[c_2\big|_{x=(e_0-g)/t}-c_2\big|_{x=(e_0+g)/t}\Big]\Big\rangle .
\end{equation}
The constant $\pi^2/3$ has cancelled between the bands. Since $w\ge0$ and $c_2$ falls with energy, $K<0$ at every temperature for which $\varepsilon_->0$. Reversing $D$ reverses $K$.

\paragraph{Low temperature.}
Let $q=k^2\ell^2$ and $\Delta=0$. Near $q=0$ the energy and the angle-averaged curvature are
\begin{equation}
\frac{\varepsilon_-}{JS}=\frac{3q}{4}-\frac{3q^2}{64}+\dots,\qquad
\frac{\overline{\Omega_-}}{\ell^2}=\frac{3\sqrt3}{64}\,d\,q^2\Big(1+\frac q3+\dots\Big).
\end{equation}
With $\eta=\varepsilon_-/JS$ this gives $\int_0^{q}q'^2(1+q'/3)\,dq'=\frac{64}{81}\eta^3(1+\frac{7}{12}\eta+\dots)$. Integration by parts against $c_2$ yields
\begin{equation}
\Phi=\frac{10\sqrt3\,\zeta(5)}{9\pi}\,d\,t^4\Big[1+\frac{7\zeta(6)}{2\zeta(5)}\,t+\dots\Big].
\end{equation}
The correction equals the leading term at $t_1=2\zeta(5)/7\zeta(6)=$ 0.291, which marks the lower crossover.

\paragraph{The gap.}
With $x_0=\Delta/k_BT$, the leading low-temperature term becomes $\Phi=\frac{\sqrt3}{36\pi}\,d\,t^4I(x_0)$, where
\begin{equation}
I=2x_0^2\,\mathrm{Li}_3(e^{-x_0})+16x_0\,\mathrm{Li}_4(e^{-x_0})+40\,\mathrm{Li}_5(e^{-x_0}).
\end{equation}
For small $x_0$, $I=40\zeta(5)-24\zeta(4)x_0+\dots$. For large $x_0$, $I=2x_0^2e^{-x_0}(1+8/x_0+\dots)$. The first correction matches its leading term at $x_0=$ 1.60 in the first case and at $x_0=8$ in the second. The $T^4$ law thus turns into $\Delta^2T^2e^{-\Delta/k_BT}$ across a broad interval.

\paragraph{High temperature.}
For small $x$, $c_2=\pi^2/3-x+x^3/36-\dots$. The linear term leaves a plateau, and $\langle w\rangle=9/4$ fixes part of the correction:
\begin{equation}
\Phi=P-\frac{e_0^2P+d}{12t^2}+\dots,\qquad P=\frac{4d}{3}\Big\langle\frac{w}{g^2}\Big\rangle .
\end{equation}
The gap drops out of the plateau and enters through $e_0^2$. The upper crossover lies at $t_2=\sqrt{(e_0^2+d/P)/12}$.

\paragraph{Small and large $D$.}
The low-temperature law is linear in $D$, but the plateau is not. Near each of the two zone corners $w/g^2\simeq\frac{27}{8}/(\frac94q+27d^2)$, with $q$ now measured from the corner, and the integral over $q$ diverges logarithmically as $d\to0$:
\begin{equation}
P=\frac{3\sqrt3}{\pi}\,d\,\ln\frac{C}{d}+\dots
\end{equation}
Numerical integration at $d=$ 0.005 gives $C=$ 0.49, so the logarithmic form requires $d\ll C$. In the other direction, $g=3\sqrt3\,d$ at the corners, and $\varepsilon_->0$ there requires $d<e_0/3\sqrt3$.

\paragraph{Numbers for the two models.}
Both models are given the same assumed values $J=$ 2 meV, $D=$ 0.2 meV, $\Delta=$ 0.1 meV and cubic lattice constant $a_c=$ 0.4 nm, so they differ in $S$ alone. Each bilayer is assigned $d_z=2a_c/\sqrt3=$ 0.462 nm. The table uses the full average for $\Phi$, and $\bar n$ is the thermal magnon number per spin.

\begin{center}
\begin{tabular}{lcc}
 & A ($S=2$) & B ($S=1/2$)\\ \hline
lower crossover (K) & 13.5 & 3.38\\
upper crossover (K) & 41.3 & 10.6\\
$-\kappa_{xy}$ at 2 K (W/(K m)) & 3.21 × 10⁻⁸ & 4.59 × 10⁻⁶\\
$-\kappa_{xy}$ at 10 K (W/(K m)) & 9.48 × 10⁻⁵ & 0.00492\\
$-\kappa_{xy}$ on the plateau (W/(K m)) & 0.0508 & 0.0127\\
$\bar n/2S$ at 10 K & 0.017 & 0.29
\end{tabular}
\end{center}

At 10 K model A lies below its lower crossover and model B between its two. The gap correction matches the leading term at 0.727 K in both models.

\paragraph{Reading the comparison.}
At fixed $J$, $D$, $\Delta$ and $T$, the leading low-temperature law gives $K\propto S^{-3}$, while the plateau gives $K\propto S$. Model B therefore has the larger response at low temperature and model A has the larger plateau. The quadratic Hamiltonian rests on $\bar n\ll2S$, so the last row of the table measures that premise. At 10 K it is more strained in model B, and the plateau values belong to the quadratic Hamiltonian.